\section*{Sky View Factor of a Tilted Surface and Its Radiative Cooling, part 2}

To size a night-cooling panel on a roof pitched at $30^\circ$, one must know by what factor the pitch reduces the panel's exchange with the sky. Three candidates were compared: the solid-angle fraction $1-b/\pi$ ($0.833$ at $30^\circ$), the projected-area factor $\cos b$ ($0.866$) and the view factor $F=(1+\cos b)/2$ ($0.933$). For a sky of uniform radiance, called an isotropic sky, the view factor is correct. This part puts it into a heat balance and examines a sky that is not uniform.

The panel is flat and stands above level ground that extends without bound, with nothing rising above the horizon unless stated. Its unit normal $\mathbf n=(\sin b,\,0,\,\cos b)$ is tilted by $b$ from the vertical unit vector $\mathbf z$; the first component is along the horizontal axis $x$, which points to the side towards which the panel leans. The unit vector $\mathbf s$ points from the panel towards whatever is seen in that direction, $\mathbf s\cdot\mathbf n$ is the projection factor, and $d\Omega$ is an element of solid angle. Angles in formulas are in radians unless a degree sign is shown. Radiance $L$ is power per unit solid angle and per unit area perpendicular to the ray.

The fractions of the panel's diffuse emission that reach sky and ground are
\begin{equation}
F=\frac1\pi\int_{\rm sky}(\mathbf s\cdot\mathbf n)\,d\Omega=\frac{1+\cos b}{2},
\qquad 1-F=\frac{1-\cos b}{2}.
\label{eq:recall}
\end{equation}
Here "sky" means the directions above the horizon and in front of the panel. A uniform radiance $L$ over the sky delivers the flux $\pi LF$.

A second proof, by symmetry, used $F(b)+F(\pi-b)=1$ and $F(b)-F(\pi-b)=\cos b$. In it, the horizontal components of the integral of $\mathbf s\,d\Omega$ over the upper hemisphere vanish because opposite compass directions cancel.

\subsection{Net cooling of a panel}

Let the panel have temperature $T$ and emissivity $\varepsilon$, the same for all wavelengths and directions. By Kirchhoff's law it then absorbs the fraction $\varepsilon$ of whatever radiation arrives. It emits $\varepsilon\sigma T^4$ per unit area, where $\sigma$ is the Stefan--Boltzmann constant.

The ground is taken as black, with temperature $T_{\rm g}$ and radiance $\sigma T_{\rm g}^4/\pi$. The sky is not black, but a panel with constant $\varepsilon$ responds to the total flux alone. We may therefore describe an isotropic sky by the temperature $T_{\rm sky}$ of a black hemisphere that delivers the same flux, with radiance $\sigma T_{\rm sky}^4/\pi$. The arriving flux is $F\sigma T_{\rm sky}^4+(1-F)\sigma T_{\rm g}^4$. Emission minus absorption is the net radiative cooling,
\begin{equation}
q=\varepsilon\sigma\left[T^4-F\,T_{\rm sky}^4-(1-F)\,T_{\rm g}^4\right].
\label{eq:q}
\end{equation}
A positive $q$ means that the panel loses heat. Writing $T^4=F\,T^4+(1-F)\,T^4$ separates the two partners:
\begin{equation}
q=\varepsilon\sigma\left[F\,(T^4-T_{\rm sky}^4)+(1-F)(T^4-T_{\rm g}^4)\right].
\label{eq:split}
\end{equation}
If the ground is as warm as the panel, the second term vanishes and
\begin{equation}
q=F\,q_0,\qquad q_0=\varepsilon\sigma\,(T^4-T_{\rm sky}^4).
\label{eq:prop}
\end{equation}
Under this condition the cooling is proportional to the view factor, and $q_0$ is the cooling of the horizontal panel. In general, \eqref{eq:q} gives
\begin{equation}
\frac{\partial q}{\partial F}=\varepsilon\sigma\,(T_{\rm g}^4-T_{\rm sky}^4).
\end{equation}
Under an isotropic sky, tilting therefore costs cooling power whenever the ground is warmer than the sky, whatever the panel temperature.

\subsection{A model of the clear night sky}

To obtain $T_{\rm sky}$ we use a simple layered atmosphere. The air has the uniform temperature $T$ of the panel. It is opaque at all thermal wavelengths except between $8$ and $13\ \mathrm{\mu m}$, the atmospheric window. In the window its vertical optical depth is $\tau=0.2$. At zenith angle $\theta$ the path through the layer is longer by $1/\cos\theta$, so the fraction $e^{-\tau/\cos\theta}$ of a ray passes. Air at uniform temperature emits the complementary fraction of the blackbody radiance. If $w$ is the share of blackbody radiation that lies in the window, the sky radiance is
\begin{equation}
L(\theta)=\frac{\sigma T^4}{\pi}\left[1-w\,e^{-\tau/\cos\theta}\right].
\label{eq:L}
\end{equation}

The flux on a horizontal surface follows with $\mathbf s\cdot\mathbf n=\cos\theta$ and the substitution $\mu=\cos\theta$:
\begin{align}
E(0)&=2\pi\int_0^{\pi/2}L(\theta)\cos\theta\sin\theta\,d\theta\nonumber\\
&=\sigma T^4\left[1-2w\int_0^1\mu\,e^{-\tau/\mu}\,d\mu\right].
\end{align}
With $\mu=1/t$ and $d\mu=-dt/t^2$, the last integral becomes $\int_1^\infty t^{-3}e^{-\tau t}\,dt$, the exponential integral $E_3(\tau)$. The hemispherical emissivity of the sky and its equivalent temperature are
\begin{equation}
\varepsilon_{\rm sky}=1-2w\,E_3(\tau),\qquad
T_{\rm sky}=\varepsilon_{\rm sky}^{1/4}\,T .
\end{equation}

\subsection{Worked example}

A painted roof panel has $\varepsilon=0.95$ and tilt $b=30^\circ$. Panel, air and ground are at $300$ K. Planck's law gives $w=0.322$ at this temperature, and hence $\varepsilon_{\rm sky}=0.773$ and $T_{\rm sky}=281.3$ K. The blackbody fluxes are $459.3\ \mathrm{W/m^2}$ at the panel temperature and $355.2\ \mathrm{W/m^2}$ at the sky temperature. From \eqref{eq:prop},
\begin{align}
q_0&=0.95\,(459.30-355.15)\ \mathrm{W/m^2}=98.9\ \mathrm{W/m^2},\\
F&=\tfrac12(1+0.8660)=0.9330,\\
q&=0.9330\times98.9\ \mathrm{W/m^2}=92.3\ \mathrm{W/m^2}.
\end{align}
The solid-angle fraction $0.833$ would have given $82.4\ \mathrm{W/m^2}$, which is $11\,\%$ below the correct value for an isotropic sky.

\subsection{What an anisotropic sky changes}

The radiance \eqref{eq:L} is not isotropic. It rises towards the horizon, where the long path closes the window. We now keep this dependence and hold everything else fixed, including the flux on a horizontal surface. With panel and ground at the air temperature, the cooling is the flux that escapes through the window:
\begin{equation}
q_{\rm layer}(b)=\varepsilon\sigma T^4\,\frac w\pi\int_{\rm sky}
e^{-\tau/\cos\theta}\,(\mathbf s\cdot\mathbf n)\,d\Omega .
\label{eq:qlayer}
\end{equation}
The results in $\mathrm{W/m^2}$ are as follows.

\begin{center}
\begin{tabular}{ccccc}
\hline
$b$ & $F$ & isotropic & layered & change\\
\hline
$0^\circ$ & 1.000 & 98.9 & 98.9 & $0$\\
$30^\circ$ & 0.933 & 92.3 & 87.9 & $-5\,\%$\\
$60^\circ$ & 0.750 & 74.2 & 63.9 & $-14\,\%$\\
$90^\circ$ & 0.500 & 49.5 & 36.8 & $-26\,\%$\\
\hline
\end{tabular}
\end{center}

The change is relative to the isotropic value at the same tilt. Its sign can be derived. At fixed $\theta$, compare the projection factor of the tilted panel, summed over the compass azimuth $\psi$, with that of a horizontal one:
\begin{equation}
R(\theta)=\frac1{2\pi}\int_0^{2\pi}\max\left(0,\;\cos b+\sin b\,\tan\theta\cos\psi\right)d\psi .
\end{equation}
The bracket is $\mathbf s\cdot\mathbf n/\cos\theta$, and the maximum removes directions behind the panel. Let $a=\sin b\tan\theta$. As a function of $a$ the integral is convex, because $\max(0,\cdot)$ is convex and its argument is linear in $a$. It is also even, because a change of sign of $a$ is undone by shifting $\psi$ by $\pi$. A convex even function does not decrease for $a\ge0$. Hence $R$ does not decrease with $\theta$. Compared with a horizontal panel, a tilted one gives more relative weight to the low sky.

Let angle brackets denote the average over $0<\theta<\pi/2$ with weight $2\cos\theta\sin\theta$, and let $p(\theta)=e^{-\tau/\cos\theta}$. Then \eqref{eq:recall} and \eqref{eq:qlayer} become
\begin{equation}
F=\langle R\rangle,\qquad
\frac{q_{\rm layer}(b)}{q_{\rm layer}(0)}=\frac{\langle pR\rangle}{\langle p\rangle}.
\end{equation}
Since $p$ falls with $\theta$ and $R$ does not, the product $[p(\theta)-p(\theta')]\,[R(\theta)-R(\theta')]$ is never positive. Averaging it over both angles gives $2\langle pR\rangle-2\langle p\rangle\langle R\rangle\le0$. The ratio is therefore at most $F$.

There is also a lower bound. The average of $\max(0,\cdot)$ over $\psi$ is at least the average of its argument, which is $\cos b$. So $R\ge\cos b$, and together
\begin{equation}
\cos b\;\le\;\frac{q_{\rm layer}(b)}{q_{\rm layer}(0)}\;\le\;\frac{1+\cos b}{2}.
\label{eq:bounds}
\end{equation}
These bounds hold for any transmission $p$ that depends on $\theta$ alone and falls towards the horizon, with panel, air and ground at one temperature. At $30^\circ$ the example gives $87.9/98.9=0.89$, between $0.87$ and $0.93$. The projected-area factor $\cos b$ from the opening thus has a meaning of its own. It is the limit in which cooling takes place only through a part of the sky around the zenith that the panel sees in full.

The solid-angle fraction does not repair the isotropic model. At $60^\circ$ it is $0.67$, close to the layered ratio $0.65$, but at $90^\circ$ it is $0.50$ against $0.37$.

\subsection{Obstructed horizon}

Suppose that a skyline at panel temperature rises to the angle $\eta$ all round. The sky is then limited to $\theta<\pi/2-\eta$. If $\eta\ge b$ and $b<90^\circ$, the panel sees all of this cap, and the horizontal components cancel as in the symmetry proof:
\begin{align}
F_\eta&=\frac{\cos b}{\pi}\,2\pi\int_0^{\pi/2-\eta}\cos\theta\sin\theta\,d\theta\nonumber\\
&=\cos b\,\sin^2\!\left(\frac\pi2-\eta\right)=\cos b\cos^2\eta .
\end{align}
For $\eta<b$ the panel plane cuts the cap, this formula no longer holds, and the integral is done numerically here. With $\eta=10^\circ$ and $b=30^\circ$ it gives $F_\eta=0.864$ instead of $0.933$, and the isotropic model loses $6.8\ \mathrm{W/m^2}$. A horizontal panel falls only from $1$ to $\cos^2 10^\circ=0.970$. The tilted panel suffers more because it faces part of the skyline at a favourable angle.

This loss must not simply be added to that of the layered sky. Below $10^\circ$ elevation the window transmits at most $e^{-0.2/\sin10^\circ}=0.32$, whereas its flux-weighted mean over the hemisphere is $(1-0.773)/0.322=0.70$. In the layered sky the same skyline therefore costs at most $6.8\times0.32/0.70=3.1\ \mathrm{W/m^2}$. It hides a part of the sky that was already warm.

\subsection{Ground, coating and air}

The other corrections are taken one at a time, relative to the isotropic result of $92.3\ \mathrm{W/m^2}$.

\emph{Warmer ground.} By \eqref{eq:split}, ground $5$ K warmer than the panel changes $q$ by $-\varepsilon(1-F)\sigma(T_{\rm g}^4-T^4)=-2.0\ \mathrm{W/m^2}$. The small ground factor keeps the effect small.

\emph{Reflecting ground.} Ground of emissivity $\varepsilon_{\rm g}=0.95$ emits less than a black one and diffusely reflects some of the colder sky. The flux leaving it falls by $(1-\varepsilon_{\rm g})\sigma(T^4-T_{\rm sky}^4)$. The panel gains
\begin{equation}
0.95\times0.0670\times0.05\times104.15\ \mathrm{W/m^2}=0.3\ \mathrm{W/m^2}.
\end{equation}

\emph{Directional emissivity.} A smooth dielectric emits weakly at grazing angles, and at a tilt of $30^\circ$ the ground lies within $30^\circ$ of the panel plane. For the Fresnel emissivity of a surface of refractive index $1.5$, the sky's share of the emission rises from $0.933$ to $0.946$. If the total emissivity is held at $0.95$, the cooling grows in the same ratio, by about $1.3\ \mathrm{W/m^2}$.

\emph{Convection.} At air temperature the panel exchanges no heat with the air by convection. A useful cooler runs colder. At $5$ K below the air, with a heat transfer coefficient of $5\ \mathrm{W/(m^2\,K)}$, it takes up $25.0\ \mathrm{W/m^2}$ from the air and emits $28.4\ \mathrm{W/m^2}$ less. What remains is
\begin{equation}
92.3-25.0-28.4=38.9\ \mathrm{W/m^2}.
\end{equation}
The two losses amount to $10.7\ \mathrm{W/m^2}$ per kelvin. Linear extrapolation puts the end of net cooling near $92.3/10.7\approx9$ K below air temperature. For this panel the operating temperature matters more than any of the geometric corrections above.

\subsection{The model beside a real roof}

The parameters describe a painted roof panel on a clear, calm night. An emissivity of $0.9$ to $0.95$, a sky some $10$ to $25$ K colder than the air, and a coefficient of several $\mathrm{W/(m^2\,K)}$ are rough typical values, and none of those chosen here is far from them. For air between $275$ and $300$ K and ground as warm as the air, these emissivities and sky temperatures give a horizontal panel at air temperature a net cooling of roughly $40$ to $130\ \mathrm{W/m^2}$. Real skies break the assumption of isotropy, which in the layered model lowers the result at $30^\circ$ by $4.4\ \mathrm{W/m^2}$. Wind raises the convective gain of a cold panel in proportion to the heat transfer coefficient. Moist air makes the window more opaque, and a low cloud as warm as the air would close it and bring $q$ to zero in this model. Air that is colder at height lowers the sky radiation and helps the panel. On a clear, calm night the air near the ground can instead be warmer above than below, which acts the other way. The uniform layer leaves out both effects, and their size is not estimated here.

For a roof with a free horizon, and with panel, air and ground at one temperature, the choice of pitch can be judged from \eqref{eq:bounds}. A pitch of $30^\circ$ costs $7\,\%$ of the horizontal cooling under an isotropic sky and $11\,\%$ under the layered one. A wall loses $50\,\%$ and $63\,\%$. At equal temperatures the formula $(1+\cos b)/2$ is thus a good estimate for low pitches and an optimistic one for steep surfaces under a clear sky. A panel colder than the air loses a larger share of its net cooling, and the bounds can fail, because its convective gain and its reduced emission do not shrink with the view factor. For the panel $5$ K below air temperature considered above, a pitch of $30^\circ$ costs about $15\,\%$ of the horizontal net cooling under the isotropic sky and $24\,\%$ under the layered one. The numerical output that follows gives the cooling powers of the table with more digits.

\section*{Computed values}
\begin{verbatim}
Largest error of F, direction integral: 1.3e-06
Largest error of 1-F, ground area integral: 1.3e-06
Largest error of F, projected area count: 2.0e-05
Largest error of F(b)+F(180-b)=1: 2.6e-06
Largest error of F(b)-F(180-b)=cos b: 6.4e-07
Largest error of solid-angle fraction 1-b/pi: 1.1e-05
Panel tilt: 30 deg; emissivity: 0.95
Panel, air and ground temperature: 300 K
Window: 8 to 13 um; zenith depth: 0.2
Blackbody fraction in window: 0.3222
Hemispherical sky emissivity: 0.7732
Equivalent isotropic sky temperature: 281.32 K
Blackbody flux at panel temperature: 459.30 W/m^2
Blackbody flux at sky temperature: 355.15 W/m^2
Example: F = 0.93301, ground factor = 0.06699
Example: net cooling = 92.32 W/m^2
tilt deg | F integral | F formula | solid-angle fraction | q isotropic W/m^2 | q anisotropic W/m^2
  0 | 1.00000 | 1.00000 | 1.00000 | 98.94 | 98.94
 30 | 0.93301 | 0.93301 | 0.83333 | 92.32 | 87.87
 60 | 0.75000 | 0.75000 | 0.66667 | 74.21 | 63.93
 90 | 0.50000 | 0.50000 | 0.50000 | 49.47 | 36.83
Changes of net cooling for the example panel:
Anisotropic sky: -4.44 W/m^2 (-4.8 %)
Skyline 10 deg high, at 300 K: F = 0.86412, -6.82 W/m^2
Ground 5 K warmer: -2.00 W/m^2
Ground emissivity 0.95: +0.33 W/m^2
Smooth coating, index 1.5: sky share of emission 0.94596
Panel 5 K below air, h = 5 W/(m^2 K): convective gain 25.0 W/m^2
Same panel: emission lower by 28.37 W/m^2
Panel 2 m high: share of ground factor from within 20 m: 0.590
\end{verbatim}
